**Saddle-point barrier and pinch-off of a low-barrier Schottky disc**

A disc of radius R whose barrier is lower by Δ is pinched off when p = Δ/(FR) > 1, and the lowest barrier then lies Δ[1 − (1 − p^(−2/3))^(3/2)] below the uniform one. Here F = √(2s(V_b − kT)) is the interface slope of the band edge, V_b the band bending and s = e²N/ε, with N the donor density and ε the permittivity. The program asserts this closed form against direct numerical maximization. By quadrature of the Poisson kernel it checks the axial patch potential, its lateral curvature at the saddle and its decrease away from the axis. It also solves the nonlinear Poisson–Boltzmann equation in cylindrical symmetry and asserts the saddle height and the presence or absence of an inner barrier on both sides of the critical radius and of the critical bias. For a 10 nm patch on n-type silicon with Δ = 0.30 eV, the lowering is 110.5 meV from the disc formula with the full depletion parabola, the same within grid error from the Poisson–Boltzmann solution, and 121.3 meV from Tung's dipole law. With the slope F taken as constant, the critical radius at zero bias is 71.5 nm, and a 50 nm patch opens at a reverse bias of about 0.59 V. The program also sizes the image force, random donors and quantum corrections at the saddle.

## Numerical verification

```python
"""Lowest barrier of a Schottky contact with a small low-barrier disc.

Result under test: with p = delta/(F*R), the disc is pinched off for p > 1 and
  lowering = delta*(1 - (1 - p**(-2/3))**1.5),  saddle depth = R*sqrt(p**(2/3)-1);
for p >> 1 the lowering tends to 3*(delta*R**2*s*(Vb-kT)/4)**(1/3) (Tung).
Symbols: delta = barrier deficit of the disc (eV), R = disc radius (nm),
Vb = band bending (eV), s = e^2 N/eps (eV/nm^2), F = sqrt(2 s (Vb-kT)) (eV/nm),
W = F/s (nm). U = band energy measured from the bulk band edge (eV).
"""
import numpy as np
import scipy.sparse as sp
from scipy import constants as c
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.sparse.linalg import spsolve
from scipy.special import expit

# ---------- inputs: n-type silicon, rough typical values ----------
T = 300.0
donors_cm3 = 1e16
eps_r = 11.7
m_t, m_l = 0.19, 0.92
barrier0, delta, R = 0.80, 0.30, 10.0
R_big = 50.0

kT = c.k * T / c.e
donors_nm3 = donors_cm3 * 1e-21
s = c.e * donors_cm3 * 1e6 / (eps_r * c.epsilon_0) * 1e-18
coul = c.e / (4 * np.pi * eps_r * c.epsilon_0) * 1e9      # eV nm
hb2m = c.hbar**2 / (c.m_e * c.e) * 1e18                   # eV nm^2
m_dos = (m_t**2 * m_l)**(1 / 3)
Nc_cm3 = 12 * (m_dos * c.m_e * c.k * T / (2 * np.pi * c.hbar**2))**1.5 * 1e-6
Vn = kT * np.log(Nc_cm3 / donors_cm3)
Vb = barrier0 - Vn


def field(bend):
    return np.sqrt(2 * s * (bend - kT))


def top(func, upper):
    """Position and value of the maximum of func on (0, upper)."""
    r = minimize_scalar(lambda z: -func(z), bounds=(0, upper),
                        method="bounded", options={"xatol": 1e-8})
    return r.x, -r.fun


def disc_lowering(p, d):
    return d * (1 - (1 - p**(-2 / 3))**1.5)


F = field(Vb)
W = F / s
p = delta / (F * R)

# ---------- closed form against direct maximization, constant field ----------
for pt in (1.05, 2.0, 7.0, 50.0, 1e4):
    zt, ut = top(lambda z: -z / pt - (1 - z / np.hypot(z, 1)), 3 * pt**(1 / 3))
    assert abs(-ut / disc_lowering(pt, 1.0) - 1) < 1e-7
    assert abs(zt / np.sqrt(pt**(2 / 3) - 1) - 1) < 1e-4
u = pt**(-2 / 3)
assert abs(1.5 * u / (-ut) - 1 - u / 4) < 0.2 * u**2      # dipole excess


# ---------- full on-axis profile with the parabolic depletion term ----------
def axis_energy(z, radius):
    return Vb - F * z + s * z**2 / 2 - delta * (1 - z / np.hypot(z, radius))


def tung(radius):
    return 3 * (delta * radius**2 * s * (Vb - kT) / 4)**(1 / 3)


_, u_tiny = top(lambda z: axis_energy(z, 0.2), 20.0)
assert abs((Vb - u_tiny) / tung(0.2) - 1) < 0.01
z_full, u_full = top(lambda z: axis_energy(z, R), W / 2)
z_s = R * np.sqrt(p**(2 / 3) - 1)
low_disc = disc_lowering(p, delta)
low_first = low_disc - s * z_s**2 / 2
low_full = Vb - u_full
assert abs(low_first - low_full) < 1e-4

# threshold with the parabolic depletion term, lengths in units of W
for r in (0.1, 0.25):
    th = minimize_scalar(lambda x: np.hypot(x, r) * (1 - x / 2), bounds=(0, r),
                         method="bounded", options={"xatol": 1e-9}).fun
    assert abs(th / r - (1 - r**2 / 8)) < 0.1 * r**4

# ---------- off-axis disc potential by quadrature of the Poisson kernel ----------
gx, gw = np.polynomial.legendre.leggauss(60)
rad = R * (gx + 1) / 2
phi = 2 * np.pi * np.arange(128) / 128


def disc_weight(rho, z):
    d2 = rho**2 + rad[:, None]**2 - 2 * rho * rad[:, None] * np.cos(phi) + z**2
    ring = (d2**-1.5).mean(axis=1)
    return z * np.sum(gw * R / 2 * rad * ring)


for z in (5.0, z_full, 40.0):
    assert abs(disc_weight(0, z) - (1 - z / np.hypot(z, R))) < 1e-9
    vals = [disc_weight(rho, z) for rho in np.linspace(0, 60, 25)]
    assert np.all(np.diff(vals) < 0)
kappa = 1.5 * delta * R**2 * z_full / (z_full**2 + R**2)**2.5
step = 0.5
k_num = 2 * delta * (disc_weight(0, z_full) - disc_weight(step, z_full)) / step**2
assert abs(k_num / kappa - 1) < 0.01
U_zz = s - 2 * kappa
h = 0.05
u_dd = (axis_energy(z_full + h, R) - 2 * axis_energy(z_full, R)
        + axis_energy(z_full - h, R)) / h**2
assert abs(u_dd / U_zz - 1) < 1e-3 and U_zz < 0 < kappa


# ---------- nonlinear Poisson-Boltzmann solution in cylindrical geometry ----------
def solve_junction(bend, radius):
    """Depth nodes and U[depth, radial cell], first row = interface."""
    size = field(bend) / s + 8 * np.sqrt(kT / s)
    h0 = radius / 20
    pts = list(h0 * np.arange(51))
    dh = h0
    while pts[-1] < size:
        dh *= 1.06
        pts.append(pts[-1] + dh)
    pts = np.array(pts)
    cen = (pts[1:] + pts[:-1]) / 2
    area = (pts[1:]**2 - pts[:-1]**2) / 2
    g = pts[1:-1] / np.diff(cen)
    diag = -(np.append(g, 0) + np.append(0, g)) / area
    Lr = sp.diags([g / area[1:], diag, g / area[:-1]], [-1, 0, 1])
    d = np.diff(pts)
    lo = 2 / (d[:-1] * (d[:-1] + d[1:]))
    up = 2 / (d[1:] * (d[:-1] + d[1:]))
    Lz = sp.diags([lo[1:], -(lo + up), up[:-1]], [-1, 0, 1])
    nz, nr = len(lo), len(cen)
    L = (sp.kron(Lz, sp.identity(nr)) + sp.kron(sp.identity(nz), Lr)).tocsc()
    surf = bend - delta * (cen < radius)
    b = np.zeros((nz, nr))
    b[0] = lo[0] * surf
    b = b.ravel()
    width = field(bend) / s
    start = bend * np.clip(1 - pts[1:-1] / width, 0, None)**2
    U = np.repeat(start, nr)
    for _ in range(60):
        e = np.exp(-U / kT)
        res = L @ U + b - s * (1 - e)
        J = (L - sp.diags(s / kT * e)).tocsc()
        new = np.maximum(U - spsolve(J, res, permc_spec="MMD_AT_PLUS_A"), 0)
        change = np.max(np.abs(new - U))
        U = new
        if change < 1e-9:
            break
    assert change < 1e-9
    return pts[:-1], np.vstack([surf, U.reshape(nz, nr)])


depths, U2 = solve_junction(Vb, R)
low_pb = Vb - U2[:, 0].max()
z_pb = depths[np.argmax(U2[:, 0])]
assert abs(low_pb - low_full) < 1e-3       # grid error here is a few hundredths of a meV
assert abs(z_pb - z_full) < 1.5            # flat maximum on a 0.5 nm grid
near = (depths > 0) & (depths < 60)
assert np.all(np.argmin(U2[near], axis=1) == 0)   # axis is lowest in each plane

R_crit = delta / F


def opening_bend(radius):
    return kT + delta**2 / (2 * s * radius**2)


V_open = opening_bend(R_big)
rises = []
for bend, radius, pinched in ((Vb, 0.85 * R_crit, True), (Vb, 1.15 * R_crit, False),
                              (0.75 * V_open, R_big, True),
                              (1.30 * V_open, R_big, False)):
    _, Uc = solve_junction(bend, radius)
    rise = Uc[:, 0].max() - Uc[0, 0]
    rises.append(rise)
    assert (rise > 2e-3) if pinched else (rise < 1e-12)

# ---------- sizes of neglected effects ----------
a_img = coul / 4
_, flat_top = top(lambda z: -F * z - a_img / max(z, 1e-9), 30.0)
img_flat = 2 * np.sqrt(a_img * F)
assert abs(-flat_top / img_flat - 1) < 1e-6
grid = np.linspace(R / 2, W / 2, 200001)
u_img = np.max(axis_energy(grid, R) - a_img / grid)
img_saddle = u_full - u_img
assert abs(img_saddle / (a_img / z_full) - 1) < 0.1


def shell(r):
    """Angular integral of (1 - r/r_image)^2 over the half-space, depth 1."""
    low = -1.0 if r < 1 else -1.0 / r
    x = low + (1 - low) * (gx + 1) / 2
    return 2 * np.pi * (1 - low) / 2 * np.sum(
        gw * (1 - r / np.sqrt(r * r + 4 + 4 * r * x))**2)


half_space = quad(shell, 0, 1)[0] + quad(shell, 1, np.inf)[0]
assert abs(half_space / (4 * np.pi) - 1) < 1e-3
rms_donor = coul * np.sqrt(4 * np.pi * donors_nm3 * z_full)


def quantum_factor(m1, m2, mz):
    x1, x2 = (np.sqrt(hb2m * kappa / m) / (2 * kT) for m in (m1, m2))
    y = np.sqrt(hb2m * -U_zz / mz) / (2 * kT)
    levels = 2 * x1 * np.sum(np.exp(-2 * x1 * (np.arange(2000) + 0.5)))
    assert abs(levels - x1 / np.sinh(x1)) < 1e-9
    tun = quad(lambda E: np.exp(-E) * expit(np.pi * E / y), -5, 40,
               points=[-0.5, 0, 0.5], limit=400)[0]
    assert abs(tun - y / np.sin(y)) < 1e-6
    return x1 / np.sinh(x1) * x2 / np.sinh(x2) * y / np.sin(y)


q_normal = quantum_factor(m_t, m_t, m_l)
q_plane = quantum_factor(m_t, m_l, m_t)

# ---------- printed numbers ----------
print(f"temperature {T:.0f} K, kT = {kT*1e3:.2f} meV")
print(f"donor density = {donors_cm3:.1e} cm^-3, eps_r = {eps_r}")
print(f"masses: transverse {m_t}, longitudinal {m_l} m_e")
print(f"uniform barrier = {barrier0:.2f} eV, deficit = {delta:.2f} eV")
print(f"band density of states Nc = {Nc_cm3:.2e} cm^-3")
print(f"bulk band edge above Fermi level Vn = {Vn:.4f} eV")
print(f"band bending at zero bias Vb = {Vb:.4f} eV")
print(f"s = {s:.4e} eV/nm^2")
print(f"interface field F = {F:.4e} eV/nm = {F*1e4:.1f} kV/cm")
print(f"depletion width W = {W:.1f} nm")
print(f"small patch radius R = {R:.1f} nm, p = {p:.3f}")
print(f"p^(-2/3) = {p**(-2/3):.4f}")
print(f"saddle depth, disc formula = {z_s:.2f} nm")
print(f"saddle depth, with finite W = {z_full:.2f} nm")
print(f"lowering, Tung dipole = {tung(R)*1e3:.2f} meV")
print(f"lowering, disc formula = {low_disc*1e3:.2f} meV")
print(f"finite-W rise s z^2/2 = {s*z_s**2/2*1e3:.2f} meV")
print(f"lowering, disc + first-order W = {low_first*1e3:.2f} meV")
print(f"lowering, disc + full parabola = {low_full*1e3:.2f} meV")
print(f"lowering, Poisson-Boltzmann = {low_pb*1e3:.2f} meV")
print(f"saddle barrier (full parabola) = {barrier0-low_full:.4f} eV")
print(f"Boltzmann gain over uniform contact = {np.exp(low_full/kT):.1f}")
print(f"Boltzmann factor relative to open patch = {np.exp((low_full-delta)/kT):.2e}")
print(f"radial curvature = {kappa:.3e} eV/nm^2")
print(f"axial curvature = {U_zz:.3e} eV/nm^2")
print(f"dipole lowering exceeds deficit below p = {1.5**1.5:.3f}")
print(f"critical radius at zero bias = {R_crit:.1f} nm")
print(f"threshold shift there, parabolic term alone = {-(R_crit/W)**2/8*100:.2f} %")
print(f"PB rise above patch at 0.85 R_crit = {rises[0]*1e3:.2f} meV")
print(f"PB rise above patch at 1.15 R_crit = {rises[1]*1e3:.2f} meV")
print(f"large patch R = {R_big:.0f} nm, p at zero bias = {delta/F/R_big:.3f}")
print(f"its opening band bending = {V_open:.3f} eV")
print(f"its opening reverse bias = {V_open-Vb:.3f} V")
print(f"PB rise at 0.75 opening bending = {rises[2]*1e3:.2f} meV")
print(f"PB rise at 1.30 opening bending = {rises[3]*1e3:.2f} meV")
print(f"small patch opening field = {delta/R*1e4:.0f} kV/cm")
print(f"small patch opening reverse bias = {opening_bend(R)-Vb:.1f} V")
print(f"image lowering, uniform contact = {img_flat*1e3:.2f} meV")
print(f"image lowering, saddle = {img_saddle*1e3:.2f} meV")
print(f"random-donor rms energy at saddle = {rms_donor*1e3:.2f} meV")
print(f"mean donors in cube of saddle depth = {donors_nm3*z_full**3:.3f}")
print(f"quantum factor, valleys along normal = {q_normal:.4f}")
print(f"quantum factor, valleys in plane = {q_plane:.4f}")
print(f"electron/donor density at patch = {np.exp(-(Vb-delta)/kT):.1e}")
print("every check passed")
```

Running it gives:

```
temperature 300 K, kT = 25.85 meV
donor density = 1.0e+16 cm^-3, eps_r = 11.7
masses: transverse 0.19, longitudinal 0.92 m_e
uniform barrier = 0.80 eV, deficit = 0.30 eV
band density of states Nc = 2.74e+19 cm^-3
bulk band edge above Fermi level Vn = 0.2047 eV
band bending at zero bias Vb = 0.5953 eV
s = 1.5466e-05 eV/nm^2
interface field F = 4.1970e-03 eV/nm = 42.0 kV/cm
depletion width W = 271.4 nm
small patch radius R = 10.0 nm, p = 7.148
p^(-2/3) = 0.2695
saddle depth, disc formula = 16.46 nm
saddle depth, with finite W = 16.95 nm
lowering, Tung dipole = 121.27 meV
lowering, disc formula = 112.69 meV
finite-W rise s z^2/2 = 2.10 meV
lowering, disc + first-order W = 110.59 meV
lowering, disc + full parabola = 110.53 meV
lowering, Poisson-Boltzmann = 110.56 meV
saddle barrier (full parabola) = 0.6895 eV
Boltzmann gain over uniform contact = 71.9
Boltzmann factor relative to open patch = 6.56e-04
radial curvature = 2.583e-04 eV/nm^2
axial curvature = -5.011e-04 eV/nm^2
dipole lowering exceeds deficit below p = 1.837
critical radius at zero bias = 71.5 nm
threshold shift there, parabolic term alone = -0.87 %
PB rise above patch at 0.85 R_crit = 14.65 meV
PB rise above patch at 1.15 R_crit = 0.00 meV
large patch R = 50 nm, p at zero bias = 1.430
its opening band bending = 1.190 eV
its opening reverse bias = 0.594 V
PB rise at 0.75 opening bending = 11.13 meV
PB rise at 1.30 opening bending = 0.00 meV
small patch opening field = 300 kV/cm
small patch opening reverse bias = 28.5 V
image lowering, uniform contact = 22.73 meV
image lowering, saddle = 1.80 meV
random-donor rms energy at saddle = 5.68 meV
mean donors in cube of saddle depth = 0.049
quantum factor, valleys along normal = 0.9897
quantum factor, valleys in plane = 1.0048
electron/donor density at patch = 1.1e-05
every check passed
```
